# Why the K-shell oscillator strength does not sum to two: a program that tests the result

```python
"""Pauli blocking in the K-shell oscillator-strength sum.

Result under test, for independent electrons in a local potential:
    S_a = n_a * [1 - sum_b (n_b/g_b) f(a->b)],   sum_a S_a = N
S_a    : strength of subshell a into empty states only
n_a    : electrons in subshell a;  g_a = 2(2l+1) : its capacity
f(a->b): orientation-averaged strength per electron of a into all of b
Thus the K shell sums to less than 2 when p shells are occupied.
The atom is titanium, exchange-only local-density approximation.
Internal units are Hartree atomic units; output is converted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.linalg import eigh

HARTREE_EV = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius")

# ---------- radial B-spline basis and Gauss quadrature ----------
Z, R_MAX, INTERVALS, DEGREE, STRETCH = 22, 40.0, 80, 7, 7.0
breaks = R_MAX * np.expm1(STRETCH * np.linspace(0, 1, INTERVALS + 1))
breaks /= np.expm1(STRETCH)
breaks[-1] = R_MAX
knots = np.r_[[0.0] * DEGREE, breaks, [R_MAX] * DEGREE]
nodes, node_weights = np.polynomial.legendre.leggauss(12)
half = 0.5 * np.diff(breaks)
middle = 0.5 * (breaks[1:] + breaks[:-1])
r = (middle[:, None] + half[:, None] * nodes).ravel()
w = (half[:, None] * node_weights).ravel()
splines = BSpline(knots, np.eye(len(knots) - DEGREE - 1), DEGREE)
B = splines(r)[:, 1:-1]
dB = splines.derivative()(r)[:, 1:-1]
overlap = B.T @ (w[:, None] * B)
stiffness = dB.T @ (w[:, None] * dB)


def radial_states(l, potential):
    """All radial eigenstates P(r) = r R(r) of angular momentum l."""
    local = potential + l * (l + 1) / (2 * r**2)
    h = 0.5 * stiffness + B.T @ ((w * local)[:, None] * B)
    energies, vectors = eigh(h, overlap)
    return energies, B @ vectors


# name: (l, index within l, electrons)
shells = {"1s": (0, 0, 2), "2s": (0, 1, 2), "2p": (1, 0, 6),
          "3s": (0, 2, 2), "3p": (1, 1, 6), "3d": (2, 0, 2),
          "4s": (0, 3, 2)}
electrons = sum(s[2] for s in shells.values())
assert electrons == Z

# ---------- self-consistent titanium atom ----------
v = -(1 + (Z - 1) * np.exp(-2.2 * r)) / r
old_density = np.zeros_like(r)
converged = False
for iteration in range(500):
    states = [radial_states(l, v) for l in range(3)]
    density = sum(n * states[l][1][:, k]**2
                  for l, k, n in shells.values())   # integrates to N
    v_hartree = electrons / R_MAX + B @ np.linalg.solve(
        stiffness, B.T @ (w * density / r)) / r
    v_exchange = -(3 * density / (4 * np.pi**2 * r**2))**(1 / 3)
    change = np.sum(w * abs(density - old_density))
    if change < 1e-7:
        converged = True
        break
    old_density = density
    v = 0.7 * v + 0.3 * (-Z / r + v_hartree + v_exchange)
assert converged

# Virial theorem of exchange-only LDA: 2T + V = 0
kinetic = sum(n * states[l][0][k] for l, k, n in shells.values())
kinetic -= np.sum(w * density * v)
potential_energy = np.sum(w * density * (
    -Z / r + 0.5 * v_hartree + 0.75 * v_exchange))
assert abs(2 * kinetic + potential_energy) < 1e-5 * kinetic

# ---------- oscillator strengths over all states ----------
states = [radial_states(l, v) for l in range(4)]
filling = [np.zeros(len(e)) for e, _ in states]
for l, k, n in shells.values():
    filling[l][k] = n / (2 * (2 * l + 1))


def strengths(l, k, channels):
    """Strength per electron from state (l,k), by final l."""
    energies, waves = channels[l]
    result = {}
    for lf in (l - 1, l + 1):
        if 0 <= lf < len(channels):
            final_e, final_p = channels[lf]
            radial = final_p.T @ (w * r * waves[:, k])
            angular = max(l, lf) / (3 * (2 * l + 1))
            result[lf] = (2 * angular * (final_e - energies[k])
                          * radial**2)
    return result


shell_sum, f_all = {}, {}
for name, (l, k, n) in shells.items():
    f_all[name] = strengths(l, k, states)
    complete = sum(f.sum() for f in f_all[name].values())
    assert abs(complete - 1) < 1e-4
    explicit = n * sum((f * (1 - filling[lf])).sum()
                       for lf, f in f_all[name].items())
    blocked = n * sum((f * filling[lf]).sum()
                      for lf, f in f_all[name].items())
    assert abs(explicit - (n - blocked)) < 1e-3
    shell_sum[name] = explicit
assert abs(sum(shell_sum.values()) - electrons) < 1e-3


def transfer(a, b):
    """Strength removed from shell a because b is occupied."""
    lb, kb, _ = shells[b]
    if lb not in f_all[a]:
        return 0.0
    return shells[a][2] * filling[lb][kb] * f_all[a][lb][kb]


to_2p, to_3p = transfer("1s", "2p"), transfer("1s", "3p")
assert to_2p > 0 and to_3p > 0 and shell_sum["1s"] < 2
# What 1s loses must be what 2p and 3p gain from their blocked decay
assert abs(to_2p + transfer("2p", "1s")) < 1e-8
assert abs(to_3p + transfer("3p", "1s")) < 1e-8

# Where the 2p strength lies relative to the model K threshold.
# The sharp cut runs through a coarsely discretized continuum, so
# the sum over basis states below it can be off by some hundredths
threshold = -states[0][0][0]
below = 0.0
for lf, f in f_all["2p"].items():
    gap = states[lf][0] - states[1][0][0]
    below += 6 * np.sum((f * (1 - filling[lf]))[gap < threshold])
assert below > 0.9 * shell_sum["2p"]

# One 2p electron removed, orbitals frozen: explicit new K sum
vacancy = 1 - filling[1]
vacancy[0] = 1 / 6
k_sum_hole = 2 * np.sum(f_all["1s"][1] * vacancy)
assert abs(k_sum_hole - shell_sum["1s"] - to_2p / 6) < 1e-8

# ---------- bare-nucleus benchmark against closed form ----------
bare = [radial_states(l, -Z / r) for l in range(2)]
f_bare = strengths(0, 0, bare)[1]
for n in (2, 3):
    closed = (2**8 * n**5 * (n - 1)**(2 * n - 4)
              / (3 * (n + 1)**(2 * n + 4)))
    assert abs(f_bare[n - 2] - closed) < 1e-6

# ---------- integrated cross section from the polarizability ----------
area_unit = (np.pi * const.e**2 * const.hbar
             / (2 * const.epsilon_0 * const.m_e * const.c))  # J m^2
gap_4p = states[1][0][2] - states[0][0][0]
omega0 = gap_4p * HARTREE_EV * const.e / const.hbar
radial_4p = np.sum(w * r * states[0][1][:, 0] * states[1][1][:, 2])
z_squared = (radial_4p * BOHR)**2 / 3
width = 0.01


def line_shape(u):
    return u * (width / ((1 - u)**2 + width**2)
                - width / ((1 + u)**2 + width**2))


line_area = (quad(line_shape, 0, 2, points=[1], limit=200)[0]
             + quad(line_shape, 2, np.inf, limit=200)[0])
sigma_area = (2 * const.e**2 * z_squared * omega0 * line_area
              / (const.epsilon_0 * const.c))
assert abs(sigma_area / (area_unit * 2 * f_all["1s"][1][2]) - 1) < 1e-5
area_mb_ev = area_unit / const.e / 1e-22

# ---------- two equal-spin fermions in one dimension ----------
# Many-body spectrum on a grid, units hbar = m = 1
M = 40
x = np.linspace(-7, 7, M)
step = x[1] - x[0]
d = np.subtract.outer(np.arange(M), np.arange(M))
safe = np.where(d == 0, 1, d)
h1 = np.where(d == 0, np.pi**2 / 6, (-1.0)**abs(d) / safe**2) / step**2
h1 = h1 + np.diag(0.25 * x**2 - 6 * np.exp(-2 * x**2))
e1, c1 = eigh(h1)
f01 = 2 * (e1[1] - e1[0]) * (c1[:, 1] @ (x * c1[:, 0]))**2
i, j = np.triu_indices(M, 1)
unit = np.eye(M)


def pair_operator(a):
    """One-body operator a acting on antisymmetric grid pairs."""
    return (a[np.ix_(i, i)] * unit[np.ix_(j, j)]
            + a[np.ix_(j, j)] * unit[np.ix_(i, i)]
            - a[np.ix_(i, j)] * unit[np.ix_(j, i)]
            - a[np.ix_(j, i)] * unit[np.ix_(i, j)])


def pair_spectrum(h):
    energies, vectors = eigh(h)
    dipole = vectors.T @ ((x[i] + x[j]) * vectors[:, 0])
    return 2 * (energies - energies[0]) * dipole**2, vectors


h2 = pair_operator(h1)
f2, c2 = pair_spectrum(h2)
inner_number = pair_operator(np.outer(c1[:, 0], c1[:, 0]))
inner_occupied = np.sum(c2 * (inner_number @ c2), axis=0)
inner_sum = np.sum(f2 * (1 - inner_occupied))
outer_sum = np.sum(f2 * inner_occupied)
assert abs(inner_sum - (1 - f01)) < 1e-4
assert abs(outer_sum - (1 + f01)) < 1e-4
repulsion = 1 / np.sqrt(1 + np.subtract.outer(x, x)**2)
f2_int, _ = pair_spectrum(h2 + np.diag(repulsion[i, j]))
assert abs(f2_int.sum() - 2) < 1e-4

# Nonlocal exchange-type term changes the one-orbital sum
kernel = -np.outer(c1[:, 0], c1[:, 0]) * repulsion
e_nl, c_nl = eigh(h1 + kernel)
outer = c_nl[:, 1]
sum_nl = np.sum(2 * (e_nl - e_nl[1]) * (c_nl.T @ (x * outer))**2)
predicted = 1 - outer @ (np.subtract.outer(x, x)**2 * kernel) @ outer
assert abs(sum_nl - predicted) < 1e-4 and abs(sum_nl - 1) > 1e-3

# ---------- output ----------
print("Ti atom, exchange-only LDA, nonrelativistic; Z =", Z)
for name, (l, k, n) in shells.items():
    print(f"orbital energy {name}: {states[l][0][k]*HARTREE_EV:.2f} eV")
for k, name in enumerate(("2p", "3p")):
    gap = (states[1][0][k] - states[0][0][0]) * HARTREE_EV
    radial = np.sum(w * r * states[0][1][:, 0] * states[1][1][:, k])
    print(f"1s-{name} energy difference: {gap:.1f} eV")
    print(f"1s-{name} radial integral, size: "
          f"{abs(radial)*BOHR*1e12:.4f} pm")
    print(f"f(1s->{name}) per electron: {f_all['1s'][1][k]:.4f}")
    print(f"f(1s->{name}) bare nucleus: {f_bare[k]:.4f}")
print(f"blocked 1s->2p, two electrons: {to_2p:.4f}")
print(f"blocked 1s->3p, two electrons: {to_3p:.4f}")
print("subshell: electrons, sum over empty states, difference")
for name, (l, k, n) in shells.items():
    s = shell_sum[name]
    print(f"  {name}: {n}, {s:.4f}, {s-n:+.4f}")
print(f"sum over all subshells: {sum(shell_sum.values()):.4f}")
for label in "1234":
    group = [s for s in shells if s[0] == label]
    print(f"shell n={label}: electrons {sum(shells[s][2] for s in group)}"
          f", sum {sum(shell_sum[s] for s in group):.4f}")
for name in ("1s", "2s", "3s", "3d", "4s"):
    print(f"transfer {name} to 2p: {transfer(name, '2p'):+.4f}")
print(f"2p strength, basis states below model K threshold: {below:.1f}")
print(f"K sum with one 2p electron removed: {k_sum_hole:.4f}")
print(f"cross-section area per unit strength: {area_mb_ev:.2f} Mb eV")
print(f"K area if sum were 2: {2*area_mb_ev:.1f} Mb eV")
print(f"K area with blocking: {shell_sum['1s']*area_mb_ev:.1f} Mb eV")
print(f"two-fermion model, f(inner->outer): {f01:.4f}")
print(f"two-fermion model, inner sum: {inner_sum:.4f}")
print(f"two-fermion model, outer sum: {outer_sum:.4f}")
print(f"two-fermion total with repulsion: {f2_int.sum():.4f}")
print(f"one-orbital sum with nonlocal exchange: {sum_nl:.4f}")
print("all good")
```

Running it gives:

```
Ti atom, exchange-only LDA, nonrelativistic; Z = 22
orbital energy 1s: -4821.71 eV
orbital energy 2s: -527.86 eV
orbital energy 2p: -441.48 eV
orbital energy 3s: -60.16 eV
orbital energy 3p: -37.45 eV
orbital energy 3d: -3.47 eV
orbital energy 4s: -3.68 eV
1s-2p energy difference: 4380.2 eV
1s-2p radial integral, size: 2.7612 pm
f(1s->2p) per electron: 0.2922
f(1s->2p) bare nucleus: 0.4162
1s-3p energy difference: 4784.3 eV
1s-3p radial integral, size: 0.8083 pm
f(1s->3p) per electron: 0.0273
f(1s->3p) bare nucleus: 0.0791
blocked 1s->2p, two electrons: 0.5844
blocked 1s->3p, two electrons: 0.0547
subshell: electrons, sum over empty states, difference
  1s: 2, 1.3609, -0.6391
  2s: 2, 1.3619, -0.6381
  2p: 6, 6.6882, +0.6882
  3s: 2, 0.8955, -1.1045
  3p: 6, 6.4725, +0.4725
  3d: 2, 2.9971, +0.9971
  4s: 2, 2.2239, +0.2239
sum over all subshells: 22.0000
shell n=1: electrons 2, sum 1.3609
shell n=2: electrons 8, sum 8.0501
shell n=3: electrons 10, sum 10.3650
shell n=4: electrons 2, sum 2.2239
transfer 1s to 2p: +0.5844
transfer 2s to 2p: +0.3851
transfer 3s to 2p: -0.1057
transfer 3d to 2p: -0.1698
transfer 4s to 2p: -0.0059
2p strength, basis states below model K threshold: 6.7
K sum with one 2p electron removed: 1.4583
cross-section area per unit strength: 109.76 Mb eV
K area if sum were 2: 219.5 Mb eV
K area with blocking: 149.4 Mb eV
two-fermion model, f(inner->outer): 0.9525
two-fermion model, inner sum: 0.0475
two-fermion model, outer sum: 1.9524
two-fermion total with repulsion: 1.9999
one-orbital sum with nonlocal exchange: 0.8359
all good
```
